# Why Lacroix decoupling loses the Kondo resonance at particle-hole symmetry

## What the symmetry fixes

A level of energy \(e_d\) with on-site repulsion \(U\) is coupled to bath levels \(e_k\) by real amplitudes \(V_k\):

\[
H=\sum_{k\sigma}e_kc^\dagger_{k\sigma}c_{k\sigma}+e_d\sum_\sigma n_\sigma+Un_\uparrow n_\downarrow+\sum_{k\sigma}V_k(c^\dagger_{k\sigma}d_\sigma+d^\dagger_\sigma c_{k\sigma}).
\]

The Fermi energy is zero, temperature \(T\) is measured in energy units, and there is equilibrium without a magnetic field. Suppose that each bath level \(k\) has a partner \(k'\) with \(e_{k'}=-e_k\) and \(V_{k'}=V_k\). The exchange \(d_\sigma\to-d_\sigma^\dagger\), \(c_{k\sigma}\to c^\dagger_{k'\sigma}\) preserves the bath and the coupling. It turns \(n_\sigma\) into \(1-n_\sigma\), so the dot energy becomes, up to a constant, \(-(e_d+U)(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow\). This is the original form if \(2e_d+U=0\).

At that point three averages, each for one spin, are constrained. The occupation is \(n=1/2\). For \(a_k=\langle d^\dagger c_k\rangle\) the exchange gives \(-\langle d\,c_{k'}^\dagger\rangle=\langle c^\dagger_{k'}d\rangle\), and for \(b_k=V_k\sum_qV_q\langle c_q^\dagger c_k\rangle\) it reverses the operators and leaves an anticommutator. Hence

\[
a_k=a_{k'},\qquad b_k=V_k^2-b_{k'} .
\]

These averages carry all the Fermi functions in Lacroix's decoupling. They enter through

\[
P(z)=\sum_k\frac{V_ka_k}{z-e_k},\quad Q(z)=\sum_k\frac{b_k}{z-e_k},\quad \Delta(z)=\sum_k\frac{V_k^2}{z-e_k}.
\]

Replacing \(k\) by \(k'\) in the sums at \(-z\) gives

\[
P(-z)=-P(z),\qquad Q(-z)=Q(z)-\Delta(z). \tag{1}
\]

A sharp Fermi edge makes \(P\) and \(Q\) logarithmic at low energy. If an approximation contains them only as \(P(z)+P(-z)\) and \(Q(z)-Q(-z)\), equation (1) removes the logarithms at every temperature. The decoupled equations have this structure.

## The decoupled equations

Let unbarred operators have the spin being probed and barred operators the opposite spin. Write \(\langle\langle A\rangle\rangle\) for the Green function of \(A\) with \(d^\dagger\), which obeys

\[
z\langle\langle A\rangle\rangle=\langle\{A,d^\dagger\}\rangle+\langle\langle[A,H]\rangle\rangle .
\]

With \(G=\langle\langle d\rangle\rangle\) and \(G_2=\langle\langle d\bar n\rangle\rangle\), the first equations are \((z-e_k)\langle\langle c_k\rangle\rangle=V_kG\) and

\[
(z-e_d-\Delta)G=1+UG_2. \tag{2}
\]

The commutator of \(\bar n\) with the coupling produces two terms of opposite sign:

\[
(z-e_d-U)G_2=n+\sum_kV_k(A_k+B_k-C_k),
\]

where \(A_k=\langle\langle c_k\bar n\rangle\rangle\), \(B_k=\langle\langle\bar d^\dagger\bar c_kd\rangle\rangle\) and \(C_k=\langle\langle\bar c_k^\dagger\bar dd\rangle\rangle\). Their equations are

\[
(z-e_k)A_k=V_kG_2+\sum_qV_q\big[\langle\langle c_k\bar d^\dagger\bar c_q\rangle\rangle-\langle\langle c_k\bar c_q^\dagger\bar d\rangle\rangle\big],
\]
\[
(z-e_k)B_k=a_k+V_kG_2+\sum_qV_q\big[\langle\langle\bar d^\dagger\bar c_kc_q\rangle\rangle-\langle\langle\bar c_q^\dagger\bar c_kd\rangle\rangle\big],
\]
\[
(z+e_k-2e_d-U)C_k=a_k-V_kG_2+\sum_qV_q\big[\langle\langle\bar c_k^\dagger\bar c_qd\rangle\rangle+\langle\langle\bar c_k^\dagger\bar dc_q\rangle\rangle\big].
\]

In \(B_k\) the spin on the dot is exchanged, and no \(U\) appears because the dot is singly occupied before and after. In \(C_k\) a pair of energy \(2e_d+U\) is removed from the dot.

Lacroix's step replaces each pair of barred operators inside the brackets by its average. The bracket in \(A_k\) becomes \((a_q-a_q^*)\langle\langle c_k\rangle\rangle\), which vanishes because the averages are real in equilibrium. In the other two, \(\sum_qV_q\langle\langle c_q\rangle\rangle=\Delta G\) and \(\sum_qV_q\langle\bar c_q^\dagger\bar c_k\rangle=b_k/V_k\), so

\[
(z-e_k)B_k=a_k(1+\Delta G)+V_kG_2-\frac{b_k}{V_k}G,
\]
\[
-(\bar z-e_k)C_k=a_k(1+\Delta G)-V_kG_2+\frac{b_k}{V_k}G,
\]

with \(\bar z=2e_d+U-z\). Dividing, multiplying by \(V_k\) and summing gives

\[
\sum_kV_kB_k=P(z)(1+\Delta G)+\Delta(z)G_2-Q(z)G,
\]
\[
\sum_kV_kC_k=-P(\bar z)(1+\Delta G)+\Delta(\bar z)G_2-Q(\bar z)G.
\]

Together with \(\sum_kV_kA_k=\Delta G_2\), the result is

\[
[z-e_d-U-2\Delta(z)+\Delta(\bar z)]G_2=n+p(1+\Delta G)-qG, \tag{3}
\]
\[
p=P(z)+P(\bar z),\qquad q=Q(z)-Q(\bar z).
\]

## The solution at symmetry

At \(2e_d+U=0\) the mirrored energy is \(\bar z=-z\). If the self-consistent averages share the symmetry of the Hamiltonian, equation (1) gives \(p=0\) and \(q=\Delta\). Also \(\Delta(-z)=-\Delta(z)\). Equations (3) and (2) become

\[
(z-\tfrac U2-3\Delta)G_2=\tfrac12-\Delta G,\qquad(z+\tfrac U2-\Delta)G=1+UG_2.
\]

Set \(X=z-\Delta\) and \(Y=z-3\Delta\), multiply the second equation by \(Y-U/2\), and insert the first:

\[
(X+\tfrac U2)(Y-\tfrac U2)G=Y-\tfrac U2+\tfrac U2-U\Delta G.
\]

The product on the left is \(XY-\tfrac U2(X-Y)-\tfrac{U^2}4\), and \(X-Y=2\Delta\). The resulting \(-U\Delta\) cancels the term brought over from the right. Therefore \((XY-U^2/4)G=Y\), or

\[
G(z)=\frac{1}{z-\Delta(z)-\dfrac{U^2}{4[z-3\Delta(z)]}}. \tag{4}
\]

No average remains to be determined and no temperature appears. For a flat band much wider than \(U\), \(\Delta=-i\Gamma\) above the real axis, where \(\Gamma\) is the half width of the level at \(U=0\). The poles follow from \((\omega+i\Gamma)(\omega+3i\Gamma)=U^2/4\):

\[
\omega=-2i\Gamma\pm\sqrt{U^2/4-\Gamma^2}.
\]

For \(U\gg\Gamma\) these are two charge peaks near \(\pm U/2\) with half width \(2\Gamma\), and there is no third, narrow pole. At the Fermi energy \(1/G(0)=i\Gamma+iU^2/(12\Gamma)\), so the spectral function \(A=-\mathrm{Im}\,G/\pi\) obeys

\[
\pi\Gamma A(0)=\frac1{1+U^2/(12\Gamma^2)}. \tag{5}
\]

## The condition that the logarithm imposes elsewhere

Away from symmetry the same equations do produce a resonance, and the reason shows what is lost. For the flat band, the spectral theorem gives

\[
V_ka_k=-\frac1{2\pi i}\int dx\,f(x)\left[\frac{V_k^2G(x)}{x+i0-e_k}-\text{c.c.}\right],
\]

with \(f\) the Fermi function. To form \(P(z)\), use

\[
\sum_k\frac{V_k^2}{(x-e_k)(z-e_k)}=\frac{\Delta(x)-\Delta(z)}{z-x}.
\]

For \(z\) above the axis the retarded term vanishes, since both \(\Delta\) equal \(-i\Gamma\). The advanced term has the difference \(2i\Gamma\). The bath propagator summed over one index gives \(V_k^2(1+\Delta G)/(x-e_k)\), which treats \(Q\) in the same way:

\[
P(z)=\frac\Gamma\pi\int dx\frac{f(x)G^*(x)}{z-x},\qquad
Q(z)=\frac\Gamma\pi\int dx\frac{f(x)[1+i\Gamma G^*(x)]}{z-x}.
\]

As \(z\to0\) and \(T\to0\), both integrals contain \(\Lambda=\ln(1/T)+\text{const}\). If \(2e_d+U\ne0\), the terms at \(\bar z\) stay finite. Writing \(G\) for \(G(0)\), the divergent part of the right side of (3) is

\[
\frac{\Gamma\Lambda}\pi\big[G^*(1-i\Gamma G)-(1+i\Gamma G^*)G\big]
=\frac{\Gamma\Lambda}\pi\big[G^*-G-2i\Gamma|G|^2\big].
\]

A finite, nonzero solution requires the bracket to vanish as \(\Lambda\to\infty\). Division by \(|G|^2\) gives \(1/G-1/G^*=2i\Gamma\), or \(\mathrm{Im}(1/G)=\Gamma\). This is the condition of purely elastic scattering. The growing logarithm forces the approximate solution to meet it.

At symmetry the mirrored logarithm arrives at the same energy. Since \(\bar z\) lies below the axis, \(P(\bar z)\) and \(Q(\bar z)\) have complex-conjugate coefficients. They add \(2G(1-i\Gamma G)\) to the bracket, which becomes

\[
G^*+G-2i\Gamma G(G^*+G)=(G+G^*)(1-2i\Gamma G).
\]

This vanishes when \(\mathrm{Re}\,G(0)=0\), which symmetry already guarantees. The logarithm then places no condition on the imaginary part, and (5) can violate elastic scattering by any amount as \(U/\Gamma\) grows.

For \(U/\Gamma=10\), equation (4) gives \(\mathrm{Im}(1/G(0))/\Gamma=9.33\) at every temperature. I solved (2) and (3) self-consistently on imaginary frequencies for the same ratio, with the level moved to \(e_d=-2\Gamma\):

| \(T/\Gamma\) | \(\mathrm{Im}(1/G(0))/\Gamma\) | \(\pi\Gamma A(0)\) |
|---|---|---|
| \(1\) | 2.728 | 0.326 |
| \(10^{-2}\) | 1.394 | 0.701 |
| \(10^{-6}\) | 1.042 | 0.904 |
| \(10^{-12}\) | 1.009 | 0.929 |

The bracket argument allows an excess over 1 of order \(1/\Lambda\). The computed excess falls faster: from 0.042 to 0.009 while \(\ln(\Gamma/T)\) doubles. The argument does not supply this faster rate.

## What the missing Fermi edge does

Equation (4) contains the self-energy \(U^2/[4(\omega+3i\Gamma)]\), measured from the mean-field shift \(U/2\). It can be compared with second-order perturbation theory in \(U\). There an electron of energy \(\omega\) decays into two particles of energies \(x,y\) and a hole of energy \(w=x+y-\omega\), and the reverse process also contributes:

\[
-\mathrm{Im}\,\Sigma(\omega)=\pi U^2\!\int\!dx\,dy\,A_0(x)A_0(y)A_0(w)\,F,
\]
\[
F=(1-f_x)(1-f_y)f_w+f_xf_y(1-f_w).
\]

Here \(A_0\) is the Lorentzian of half width \(\Gamma\). At infinite temperature each Fermi function is \(1/2\), so \(F=1/4\). Convolving three Lorentzians adds their widths:

\[
-\mathrm{Im}\,\Sigma(\omega)=\frac{U^2}{4}\,\frac{3\Gamma}{\omega^2+9\Gamma^2},
\]

which equals minus the imaginary part of the Lacroix self-energy. At symmetry the decoupling thus keeps, at every temperature, the scattering rate that second-order theory has when the Fermi edge is completely smeared.

At low temperature the true phase space closes. With \(\omega=0\) and \(A_0\to1/(\pi\Gamma)\), the first part of \(F\) is integrated using

\[
\int dy\,(1-f_y)f_{x+y}=\frac{x}{e^{x/T}-1}.
\]

The remaining integral is

\[
\int dx\,\frac{x\,(1-f_x)}{e^{x/T}-1}=\int dx\,\frac{x}{2\sinh(x/T)}=\frac{\pi^2T^2}{4}.
\]

The reverse process doubles it, so

\[
-\mathrm{Im}\,\Sigma(0)=\frac{\pi U^2}{(\pi\Gamma)^3}\,\frac{\pi^2T^2}{2}=\frac{U^2T^2}{2\Gamma^3}.
\]

Numerical integration of the full expression gives \(-\Gamma\,\mathrm{Im}\,\Sigma(0)/U^2=0.0002\), 0.061 and 0.0833 at \(T/\Gamma=0.02\), 1 and 1000. The Lacroix value is \(1/12=0.0833\) throughout.

This calculation establishes the closing at second order. For larger \(U\) I use the established Fermi-liquid character of the Anderson model's ground state: inelastic scattering vanishes at the Fermi energy at \(T=0\). Symmetry also removes the real part of the self-energy there, so \(G(0)=1/(i\Gamma)\) and \(\pi\Gamma A(0)=1\). For \(U\gg\Gamma\) this full height belongs to the narrow Kondo resonance.

The order-\(V^2\) cancellation itself is not an error. To that order the averages used in the decoupling are correct, at fixed temperature and small coupling. I compared \(G\) with exact diagonalization for three bath levels at \(-0.6\), 0 and 0.6 meV, with \(U=1.5\) meV and \(T=0.3\) meV, at the lowest positive imaginary frequency. Halving all couplings from 0.04 to 0.02 meV reduced the error as the power 3.98 at symmetry, and 3.97 at \(e_d=-0.5\) meV. The discrepancy therefore begins at order \(V^4\), where the decoupling discards correlations between the dot and bath spins.

## A singlet that can be solved exactly

One bath level at zero energy, coupled by \(v\), shows the effect of those correlations. At symmetry the singly occupied two-site singlet has energy \(-U/2\). It couples to the even combination of the two doubly occupied states, at energy zero, with amplitude \(2v\). The ground-state energy is \(-U/4-R\), with \(R=\sqrt{U^2/16+4v^2}\). With one electron the energies are \(-U/4\pm r\), with \(r=\sqrt{U^2/16+v^2}\). Removal and, by symmetry, addition of an electron give poles at \(\pm(R\pm r)\). With the poles called \(\omega_j\), the product of the four factors \(\omega-\omega_j\) is the denominator

\[
D=\omega^4-2(R^2+r^2)\omega^2+(R^2-r^2)^2
=\omega^4-\left(\tfrac{U^2}4+10v^2\right)\omega^2+9v^4.
\]

Since \(G\) is odd and approaches \(1/\omega\), its numerator is \(\omega^3+\alpha\omega\). The second spectral moment is \(U^2/4+v^2\), so the \(1/\omega^3\) term requires \(\alpha+U^2/4+10v^2=U^2/4+v^2\), or \(\alpha=-9v^2\). Dividing \(D\) by the numerator gives

\[
\frac1G=\omega-\frac{v^2}\omega-\frac{U^2}{4(\omega-9v^2/\omega)}.
\]

Here \(\Delta=v^2/\omega\). The exact ground state has \(9\Delta\) where (4) has \(3\Delta\). At small \(\omega\) the self-energy is \(-U^2\omega/(36v^2)\) exactly and \(-U^2\omega/(12v^2)\) in Lacroix's result. For \(U=1.5\) meV and \(v=0.1\) meV, the factor \(1-\partial\Sigma/\partial\omega\) is \(1+2.25/0.36=7.25\) exactly, against \(1+2.25/0.12=19.75\). In this ground state the decoupling suppresses low-energy coherence too strongly. The factor 9 belongs to this two-site ground state and does not carry over to a continuous bath.

## Why occupation hides the failure

At symmetry both theories give \(n=1/2\), whatever the spectrum looks like. Away from symmetry I compared them on the three-level bath above, with equal couplings \(v=0.169\) meV, \(U=1.5\) meV and \(T=0.05\) meV. The exact values come from diagonalizing this finite Hamiltonian. Occupations are per spin.

| \(e_d\) (meV) | \(n\) exact | \(n\) Lacroix | \(\langle n_\uparrow n_\downarrow\rangle\) exact | Lacroix |
|---|---|---|---|---|
| −0.75 | 0.500 | 0.500 | 0.061 | 0.044 |
| −0.45 | 0.452 | 0.467 | 0.034 | 0.035 |
| −0.15 | 0.351 | 0.362 | 0.018 | 0.015 |
| +0.15 | 0.187 | 0.198 | 0.006 | 0.005 |

In the three rows with the level above its symmetric position, the Lacroix occupation is too large by 0.010 to 0.015. At symmetry the occupation error is zero, while double occupancy is 29% below its exact value. Symmetry fixes the occupation there but not the double occupancy, whose error does not have one sign across the table. In the last two rows the Lacroix Green function also has a pole with a negative weight of about \(-0.09\), which no true spectrum can have, so a close occupation does not imply a sound spectrum. These are results for a small bath at finite temperature and not a measure of the error in a continuous lead.

For a continuous flat band at \(T=0\), the Friedel sum rule links the two quantities by \(\pi\Gamma A(0)=\sin^2(\pi n)\). The Lacroix solution at \(e_d=-2\Gamma\) and \(T/\Gamma=10^{-12}\) has \(n=0.428\), for which the rule requires 0.950; the solution gives 0.929. \(A(0)\) is still rising slowly there, but the real part of \(1/G(0)\) has settled at \(-0.261\,\Gamma\). With the imaginary part tending to \(\Gamma\), \(\pi\Gamma A(0)\) tends to \(1/(1+0.261^2)=0.936\), so a small violation remains at zero temperature. At symmetry and \(U/\Gamma=10\) the mismatch is plain: the rule requires 1 and (5) gives 0.107.

## A gated dot

Take \(U=1.5\) meV, \(\Gamma=0.15\) meV and 15 mK, rough values for a small gated GaAs dot, with equal barriers to two leads. The zero-bias transmission is then \(\pi\Gamma A\), averaged over the thermal window. Equation (5) gives \(1/(1+100/12)=0.107\), so the Lacroix conductance is \(0.107\times77.5=8.3\) µS. The exact zero-temperature limit of the model is \(2e^2/h=77.5\) µS.

A scaling estimate of the Kondo temperature uses the exchange \(J=8V^2/U\) and \(\Gamma=\pi\rho V^2\), where \(\rho\) is the bath density of states. Then \(1/(\rho J)=\pi U/(8\Gamma)\). With the customary rough prefactor,

\[
T_K\approx\sqrt{\Gamma U/2}\;e^{-\pi U/(8\Gamma)}=0.0066\ \text{meV},
\]

or about 77 mK. The chosen temperature is \(0.20\,T_K\), so \((T/T_K)^2\approx0.04\). The thermal correction is larger than this number suggests: with this definition of \(T_K\) and \(U/\Gamma=10\), the leading Fermi-liquid term has a coefficient of about 4.5. That term alone would lower the conductance at 15 mK by roughly 17%, but at \(0.2\,T_K\) it already overshoots, because higher orders reduce the correction. The model's conductance lies about 10% below the zero-temperature limit, still far above the Lacroix value.

The failure also has a neighbourhood. The two logarithms are separated by \(2e_d+U\). Once \(T\) is below this separation, the mirrored one stops growing at about \(\ln(1/|2e_d+U|)\), while the direct one continues as \(\ln(1/T)\). The uncancelled part is therefore only about \(\ln(|2e_d+U|/T)\). With the level 0.015 meV above its symmetric position, at the same 15 mK, this is \(\ln(0.030/0.0013)\approx3\), and the Lacroix \(\pi\Gamma A(0)\) is 0.20. It has risen from 0.107 but remains far from the resonance.

Real dots break several assumptions. Unequal barriers multiply the transmission by \(4\Gamma_L\Gamma_R/(\Gamma_L+\Gamma_R)^2\), which is \(8/9\) for a ratio of two. A neighbouring level 0.4 meV away, a rough spacing, is only \(2.7\Gamma\) distant. Treated as an independent level with the same \(\Gamma\), it has a transmission of about \([0.15/(0.75+0.4)]^2=0.017\). Its amplitude is nearly real, while that of the symmetric dot is imaginary, so the two interfere little. In this estimate the neighbour adds only 0.01 to 0.02 to the Lacroix transmission of 0.107. For a lead Fermi energy of about 10.7 meV, the finite band changes the level shift by 0.007 meV across an energy range \(U\), little compared with \(\Gamma\). With \(|g|=0.44\), a field of about 0.26 T makes the Zeeman splitting equal to the estimated Kondo scale, so the zero-field treatment requires much smaller fields.
